# Normal Incidence on p-n Steps in Monolayer and Bilayer Graphene: a program that tests the result

```python
"""Normal incidence on a p-n step in monolayer and Bernal bilayer graphene.

Result under test: with momentum ky = 0 along the step, the monolayer transmits
perfectly for every potential V(x). The unbiased bilayer reflects perfectly if
the electron energy lies 0..gamma1 above neutrality on the n side and 0..gamma1
below neutrality on a semi-infinite p side.
Symbols: HV = hbar*v (eV nm), G1 = gamma1 interlayer coupling (eV),
E = energy from n-side neutrality (eV), V0 = step height (eV),
eps = E - V, k = wave number (1/nm), kappa = decay constant (1/nm),
z = eps/(HV*k) = ratio of the two wave components in one symmetry sector.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm

SPEED = 1.0e6                       # m/s, rough typical value
HV = sc.hbar * SPEED / sc.e * 1e9   # eV nm
G1, G3, G4 = 0.39, 0.38, 0.14       # eV, rough typical values
LATTICE = 0.246                     # nm, rough typical value
E, V0 = 0.08, 0.20                  # eV
EPS2 = E - V0
PERIOD = np.sqrt(3) / 2 * LATTICE   # nm, spacing of lattice rows along the bond direction
HOP = HV / PERIOD                   # eV, in-plane hopping giving this velocity


def monolayer(kx, ky):
    p = HV * (kx + 1j * ky)
    return np.array([[0, np.conj(p)], [p, 0]], dtype=complex)


def bilayer(kx, ky, g3=0.0, g4=0.0, theta=0.0):
    """Basis A1, B1, A2, B2; theta turns the step normal in the crystal."""
    p = HV * (kx + 1j * ky) * np.exp(1j * theta)
    c = np.conj(p)
    r3, r4 = g3 / HOP, g4 / HOP
    return np.array([[0, c, -r4 * c, r3 * p],
                     [p, 0, G1, -r4 * c],
                     [-r4 * p, G1, 0, c],
                     [r3 * c, -r4 * p, p, 0]], dtype=complex)


def transmission(ham, energy, v_left, v_right, slabs=(), ky=0.0):
    """Match all components of the wave; slabs = (potential, thickness) pairs."""
    rest = ham(0.0, ky)
    current = ham(1.0, ky) - rest
    n = len(rest)

    def generator(v):
        return np.linalg.solve(
            current, energy * np.eye(n) - rest - np.diag(v * np.ones(n)))

    def modes(v):
        k, w = np.linalg.eig(generator(v))
        flux = np.einsum('ij,ik,kj->j', w.conj(), current, w).real
        free = np.abs(k.imag) < 1e-7
        w[:, free] /= np.sqrt(np.abs(flux[free]))
        return w, free, np.where(free, flux > 0, k.imag > 0)

    wl, free_l, right_l = modes(v_left)
    wr, free_r, right_r = modes(v_right)
    transfer = np.eye(n, dtype=complex)
    for v, d in slabs:
        transfer = expm(1j * generator(v) * d) @ transfer
    incident = wl[:, right_l & free_l]
    system = np.hstack([wr[:, right_r], -transfer @ wl[:, ~right_l]])
    amp = np.linalg.solve(system, transfer @ incident)
    m = int(right_r.sum())
    t = np.sum(np.abs(amp[:m][free_r[right_r]])**2)
    r = np.sum(np.abs(amp[m:][free_l[~right_l]])**2)
    assert abs(t + r - incident.shape[1]) < 1e-6   # current is conserved
    return float(t)


def smooth_step(width, half, count):
    edges = np.linspace(-half, half, count + 1)
    x = (edges[1:] + edges[:-1]) / 2
    return [(V0 / 2 * (1 + np.tanh(s / width)), 2 * half / count) for s in x]


# ---- wave numbers and the main result ----
k1 = np.sqrt(E * (E + G1)) / HV
k2 = np.sqrt(abs(EPS2) * (abs(EPS2) + G1)) / HV
kappa = np.sqrt(abs(EPS2) * (G1 - abs(EPS2))) / HV
kappa_two_band = np.sqrt(G1 * abs(EPS2)) / HV
mass = G1 * sc.e / (2 * SPEED**2) / sc.m_e
assert np.min(np.abs(np.linalg.eigvalsh(bilayer(k1, 0)) - E)) < 1e-12
assert np.min(np.abs(np.linalg.eigvalsh(bilayer(k2, 0)) - EPS2)) < 1e-12
velocity_matrix = bilayer(1, 0) - bilayer(0, 0)
k_right = np.linalg.eigvals(np.linalg.solve(
    velocity_matrix, EPS2 * np.eye(4) - bilayer(0, 0)))
assert abs(np.max(k_right.imag) - kappa) < 1e-9

t_mono = transmission(monolayer, E, 0, V0)
t_bi = transmission(bilayer, E, 0, V0)
rng = np.random.default_rng(3)
rough = [(v, 0.8) for v in rng.uniform(-0.1, 0.3, 12)]
soft = smooth_step(3.0, 15.0, 60)
for profile in ([], rough, soft):
    assert abs(transmission(monolayer, E, 0, V0, profile) - 1) < 1e-8
    assert transmission(bilayer, E, 0, V0, profile) < 1e-8

# ---- pseudospin overlaps from diagonalization ----
def state(ham, k, band):
    return np.linalg.eigh(ham(k, 0.0))[1][:, band]


def overlap(a, b):
    return abs(np.vdot(a, b))**2


km, qm = E / HV, abs(EPS2) / HV
mono_in, bi_in = state(monolayer, km, 1), state(bilayer, k1, 2)
mono_back = overlap(state(monolayer, -km, 1), mono_in)
mono_hole = overlap(state(monolayer, -qm, 0), mono_in)
bi_back = overlap(state(bilayer, -k1, 2), bi_in)
bi_hole = overlap(state(bilayer, -k2, 1), bi_in)
assert mono_back < 1e-12 and abs(mono_hole - 1) < 1e-12
assert bi_hole < 1e-12 and bi_back > 0.1

# ---- finite p strip and the split-off band ----
z1 = np.sqrt(E / (E + G1))
z2_abs = np.sqrt(abs(EPS2) / (G1 - abs(EPS2)))
rho = z1 / z2_abs
strips = {}
for width in (5.0, 10.0, 20.0):
    strips[width] = transmission(bilayer, E, 0, 0, [(V0, width)])
    formula = 1 / (1 + (rho + 1 / rho)**2 / 4 * np.sinh(kappa * width)**2)
    assert abs(strips[width] / formula - 1) < 1e-6
    assert abs(transmission(monolayer, E, 0, 0, [(V0, width)]) - 1) < 1e-9
V_HIGH = 0.60
t_high = transmission(bilayer, E, 0, V_HIGH)
z_high = np.sqrt((V_HIGH - E) / (V_HIGH - E - G1))
assert abs(t_high - 4 * z1 * z_high / (z1 + z_high)**2) < 1e-9

# ---- oblique incidence ----
def at_angle(ham, k, degrees):
    return transmission(ham, E, 0, V0, ky=k * np.sin(np.radians(degrees)))


def mean_over_ky(ham, k, profile=(), count=40):
    ky = (np.arange(count) + 0.5) / count * k
    return np.mean([transmission(ham, E, 0, V0, profile, q) for q in ky])


assert abs(at_angle(bilayer, k1, 2) / at_angle(bilayer, k1, 1) - 4) < 0.1
mean_mono, mean_bi = mean_over_ky(monolayer, km), mean_over_ky(bilayer, k1)
soft_mono = mean_over_ky(monolayer, km, soft)
soft_bi = mean_over_ky(bilayer, k1, soft)

# ---- thermal carriers outside the p-n energy window ----
TEMPERATURE = 300.0
kT = sc.k * TEMPERATURE / sc.e
dE = 1e-3
grid = -0.22 + dE * (np.arange(600) + 0.5)
t_grid = np.array([transmission(bilayer, e, 0, V0) for e in grid])
za = np.sqrt(np.abs(grid) / (np.abs(grid) + G1))
zb = np.sqrt(np.abs(grid - V0) / (np.abs(grid - V0) + G1))
open_window = (grid < 0) | (grid > V0)
t_closed = np.where(open_window, 4 * za * zb / (za + zb)**2, 0)
assert np.max(np.abs(t_grid - t_closed)) < 1e-6
weight = dE / (4 * kT * np.cosh((grid - E) / (2 * kT))**2)
assert abs(weight.sum() - 1) < 1e-3
t_thermal = np.sum(weight * t_grid)

# ---- interlayer bias breaks the exchange symmetry ----
LAYER = np.array([0.5, 0.5, -0.5, -0.5])
BIAS = 0.020


def biased(u_left, u_right):
    return transmission(bilayer, E, u_left * LAYER, V0 + u_right * LAYER)


bias_same, bias_opposite = biased(BIAS, BIAS), biased(BIAS, -BIAS)
assert bias_same > 1e-6 and bias_opposite > 1e-6
assert abs(biased(0.004, 0.004) / biased(0.002, 0.002) - 4) < 0.2

# ---- skew hoppings gamma3, gamma4 and the crystal direction of the step ----
def skew(theta):
    return lambda kx, ky: bilayer(kx, ky, G3, G4, theta)


skew_good = transmission(skew(0.0), E, 0, V0)
skew_bad = transmission(skew(np.pi / 6), E, 0, V0)
assert skew_good < 1e-9 and skew_bad > 1e-6
ky_scan = np.linspace(-0.1, 0.1, 201)
t_scan = [transmission(skew(np.pi / 6), E, 0, V0, ky=q) for q in ky_scan]
best = int(np.argmin(t_scan))

# ---- intervalley factor of a tanh step ----
def valley_factor(q, w):
    return (np.pi * q * w / 2) / np.sinh(np.pi * q * w / 2)


direct = quad(lambda x: np.cos(3 * x) / (2 * np.cosh(x)**2), -20, 20, limit=200)[0]
assert abs(direct - valley_factor(3.0, 1.0)) < 1e-8
Q_VALLEY = 4 * np.pi / (3 * LATTICE)

# ---- honeycomb lattice at the transverse momentum of one valley ----
def surface(h0, h1, energy):
    z = (energy + 1e-6j) * np.eye(len(h0))
    edge, bulk = h0.astype(complex), h0.astype(complex)
    a, b = h1.astype(complex), h1.conj().T.astype(complex)
    for _ in range(40):
        g = np.linalg.inv(z - bulk)
        edge = edge + a @ g @ b
        bulk = bulk + a @ g @ b + b @ g @ a
        a, b = a @ g @ a, b @ g @ b
    return np.linalg.inv(z - edge)


def lattice_transmission(h0, h1, offsets, width=1.0, cells=38):
    n, total = len(h0), 2 * cells + 1
    h = np.zeros((n * total, n * total), dtype=complex)
    for j in range(total):
        s = slice(n * j, n * (j + 1))
        x = (j - cells) * PERIOD + offsets
        h[s, s] = h0 + np.diag(V0 / 2 * (1 + np.tanh(x / width)))
        if j + 1 < total:
            nxt = slice(n * (j + 1), n * (j + 2))
            h[s, nxt], h[nxt, s] = h1, h1.conj().T
    left = h1.conj().T @ surface(h0, h1.conj().T, E) @ h1
    right = h1 @ surface(h0 + V0 * np.eye(n), h1, E) @ h1.conj().T
    h[:n, :n] += left
    h[-n:, -n:] += right
    g = np.linalg.inv((E + 1e-6j) * np.eye(n * total) - h)[-n:, :n]
    gam_l = 1j * (left - left.conj().T)
    gam_r = 1j * (right - right.conj().T)
    return np.trace(gam_r @ g @ gam_l @ g.conj().T).real


bond = PERIOD / 1.5
pair = 2 * HOP * np.cos(2 * np.pi / 3)   # two slanted bonds with Bloch phases
m0 = np.array([[0, HOP], [HOP, 0]])
m1 = np.array([[0, 0], [pair, 0]])
b0 = np.zeros((4, 4))
b0[:2, :2], b0[2:, 2:] = m0, m0
b0[1, 2] = b0[2, 1] = G1
b1 = np.zeros((4, 4))
b1[:2, :2], b1[2:, 2:] = m1, m1
lat_mono = lattice_transmission(m0, m1, bond * np.array([0, 1]))
lat_bi = lattice_transmission(b0, b1, bond * np.array([0, 1, 1, 2]))
# Tolerances: trigonal warping of the lattice bands, which the continuum
# model leaves out, shifts the bilayer's zero of T to a slightly different
# transverse momentum.
assert abs(lat_mono - 1) < 5e-3 and abs(lat_bi) < 5e-3

# ---- numbers for the text ----
print(f"velocity v = {SPEED:.1e} m/s; hbar v = {HV:.4f} eV nm")
print(f"gamma1, gamma3, gamma4 = {G1}, {G3}, {G4} eV")
print(f"lattice constant = {LATTICE} nm; in-plane hopping = {HOP:.3f} eV")
print(f"energy above n-side neutrality = {E:.2f} eV; step = {V0:.2f} eV")
print(f"energy from p-side neutrality = {EPS2:.2f} eV")
print(f"bilayer wave number, n side = {k1:.4f} 1/nm")
print(f"bilayer wave number, p side = {k2:.4f} 1/nm")
print(f"bilayer electron density, n side = {k1**2/np.pi*1e14:.2e} cm^-2")
print(f"bilayer hole density, p side = {k2**2/np.pi*1e14:.2e} cm^-2")
print(f"monolayer wave number, n side = {km:.4f} 1/nm")
print(f"two-band mass = {mass:.4f} electron masses")
print(f"decay constant, four-band = {kappa:.4f} 1/nm")
print(f"decay constant, two-band = {kappa_two_band:.4f} 1/nm")
print(f"amplitude decay length, four-band = {1/kappa:.2f} nm")
print(f"component ratios z1 = {z1:.4f}, |z2| = {z2_abs:.4f}")
print(f"sharp step, monolayer: T = {t_mono:.10f}")
print(f"sharp step, bilayer: T = {t_bi:.1e} (rounding level)")
print(f"overlap^2 monolayer: reflected {mono_back:.3f}, hole {mono_hole:.3f}")
print(f"overlap^2 bilayer: reflected {bi_back:.3f}, hole {bi_hole:.3f}")
for width, value in strips.items():
    print(f"bilayer p strip of {width:.0f} nm: T = {value:.3e}")
print(f"bilayer, step raised to {V_HIGH:.2f} eV: T = {t_high:.4f}")
for angle in (5, 10, 30):
    print(f"incidence {angle} deg: T monolayer {at_angle(monolayer, km, angle):.4f},"
          f" bilayer {at_angle(bilayer, k1, angle):.4f}")
print(f"mean T over ky, sharp: monolayer {mean_mono:.3f}, bilayer {mean_bi:.3f}")
print("smooth step: V0/2*(1+tanh(x/w)), w = 3 nm")
print(f"mean T over ky, smooth: monolayer {soft_mono:.3f}, bilayer {soft_bi:.4f}")
print(f"kT at {TEMPERATURE:.0f} K = {kT*1e3:.2f} meV")
print(f"bilayer thermal mean T at ky=0 = {t_thermal:.4f}")
print(f"bias {BIAS*1e3:.0f} meV, same sign on both sides: T = {bias_same:.2e}")
print(f"bias {BIAS*1e3:.0f} meV, opposite signs: T = {bias_opposite:.2e}")
print(f"with gamma3, gamma4, step normal at 0 deg: T = {skew_good:.1e}")
print(f"with gamma3, gamma4, step normal at 30 deg: T = {skew_bad:.2e}")
print(f"  smallest T on ky scan = {t_scan[best]:.1e} at ky = {ky_scan[best]:.3f} 1/nm")
print(f"valley separation = {Q_VALLEY:.2f} 1/nm")
print(f"intervalley amplitude factor, w = 1 nm: {valley_factor(Q_VALLEY, 1.0):.1e}")
print(f"lattice, w = 1 nm, monolayer: 1-T = {1-lat_mono:.1e}")
print(f"lattice, w = 1 nm, bilayer: T = {lat_bi:.1e}")
print("every check passed")
```

Running it gives:

```
velocity v = 1.0e+06 m/s; hbar v = 0.6582 eV nm
gamma1, gamma3, gamma4 = 0.39, 0.38, 0.14 eV
lattice constant = 0.246 nm; in-plane hopping = 3.090 eV
energy above n-side neutrality = 0.08 eV; step = 0.20 eV
energy from p-side neutrality = -0.12 eV
bilayer wave number, n side = 0.2946 1/nm
bilayer wave number, p side = 0.3758 1/nm
bilayer electron density, n side = 2.76e+12 cm^-2
bilayer hole density, p side = 4.50e+12 cm^-2
monolayer wave number, n side = 0.1215 1/nm
two-band mass = 0.0343 electron masses
decay constant, four-band = 0.2735 1/nm
decay constant, two-band = 0.3287 1/nm
amplitude decay length, four-band = 3.66 nm
component ratios z1 = 0.4126, |z2| = 0.6667
sharp step, monolayer: T = 1.0000000000
sharp step, bilayer: T = 2.5e-32 (rounding level)
overlap^2 monolayer: reflected 0.000, hole 1.000
overlap^2 bilayer: reflected 0.503, hole 0.000
bilayer p strip of 5 nm: T = 1.921e-01
bilayer p strip of 10 nm: T = 1.343e-02
bilayer p strip of 20 nm: T = 5.689e-05
bilayer, step raised to 0.60 eV: T = 0.5671
incidence 5 deg: T monolayer 0.9947, bilayer 0.0362
incidence 10 deg: T monolayer 0.9790, bilayer 0.1296
incidence 30 deg: T monolayer 0.8234, bilayer 0.4431
mean T over ky, sharp: monolayer 0.748, bilayer 0.267
smooth step: V0/2*(1+tanh(x/w)), w = 3 nm
mean T over ky, smooth: monolayer 0.681, bilayer 0.2568
kT at 300 K = 25.85 meV
bilayer thermal mean T at ky=0 = 0.0383
bias 20 meV, same sign on both sides: T = 3.92e-02
bias 20 meV, opposite signs: T = 2.87e-03
with gamma3, gamma4, step normal at 0 deg: T = 6.1e-31
with gamma3, gamma4, step normal at 30 deg: T = 4.20e-02
  smallest T on ky scan = 4.0e-10 at ky = -0.027 1/nm
valley separation = 17.03 1/nm
intervalley amplitude factor, w = 1 nm: 1.3e-10
lattice, w = 1 nm, monolayer: 1-T = 7.8e-05
lattice, w = 1 nm, bilayer: T = 3.3e-04
every check passed
```
